# Why localised defect levels agree on an electrostatic scale: verification in Python

```python
"""
Result under test: a localised level, as a total-energy difference between
integer charge states, changes little between PBE and PBE0 on an electrostatic
scale, while the edge of a delocalised band moves strongly.
I    : energy to remove one electron (level at -I from vacuum)
eps  : highest occupied orbital energy
X    : change on ionisation of (exact exchange - PBE exchange)
J    : Coulomb self-repulsion of the hole orbital density
Host : ring of N parallel H2 molecules; defect: Li atom at the ring centre.
Molecular energies are in hartree internally and printed in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.special import erfc
from pyscf import gto, scf, dft, lib

lib.num_threads(1)
EV = const.physical_constants["Hartree energy in eV"][0]
SPACING, HALF_BOND = 4.5, 0.7      # bohr
PBE, PBE0 = "pbe,pbe", "pbe0"


def build(n_sites, defect=False, charge=0, basis="6-31g"):
    radius = 0.0 if n_sites == 1 else SPACING / (2 * np.sin(np.pi / n_sites))
    atoms = []
    for k in range(n_sites):
        angle = 2 * np.pi * k / n_sites
        x, y = radius * np.cos(angle), radius * np.sin(angle)
        atoms += [("H", (x, y, HALF_BOND)), ("H", (x, y, -HALF_BOND))]
    if defect:
        atoms.append(("Li", (0.0, 0.0, 0.0)))
    electrons = 2 * n_sites + (3 if defect else 0) - charge
    return gto.M(atom=atoms, unit="Bohr", basis=basis, charge=charge,
                 spin=electrons % 2, verbose=0)


def solve(mol, xc, start=None, occupations=None):
    if xc == "HF":
        mf = scf.UHF(mol)
    else:
        mf = dft.UKS(mol)
        mf.xc = xc
        mf.grids.atom_grid = (40, 110)
        mf.small_rho_cutoff = 0
    mf.conv_tol = 1e-8
    mf.max_cycle = 80
    if occupations is not None:
        def fixed_occupations(mo_energy=None, mo_coeff=None):
            occ = np.zeros((2, mol.nao))
            occ[0, 0], occ[1, 0] = occupations
            return occ
        mf.get_occ = fixed_occupations
    if start is None:
        guess = np.array(scf.hf.init_guess_by_minao(mol))
        start = np.array([guess / 2, guess / 2])
    mf.kernel(start)
    assert mf.converged
    return mf


def density(mf):
    return np.array(mf.make_rdm1())


def top_orbital(mf, channel):
    index = int(np.sum(mf.mo_occ[channel] > 0)) - 1
    return mf.mo_energy[channel][index], mf.mo_coeff[channel][:, index]


def exchange_difference(mf):
    dm = density(mf)
    k = mf.get_k(mf.mol, dm)
    exact = -0.5 * sum(np.sum(k[s] * dm[s]) for s in (0, 1))
    semilocal = mf._numint.nr_uks(mf.mol, mf.grids, "pbe,", dm)[1]
    return exact - semilocal


def ionise(n_sites, xc, defect=False, start=None, basis="6-31g"):
    neutral = solve(build(n_sites, defect, 0, basis), xc, start)
    channel = 0 if defect else 1
    eps, orbital = top_orbital(neutral, channel)
    hole = np.outer(orbital, orbital)
    frozen = density(neutral)
    frozen[channel] -= hole
    cation = solve(build(n_sites, defect, 1, basis), xc, frozen)
    out = dict(neutral=neutral, cation=cation, eps=eps, hole=hole,
               frozen=frozen, I=cation.e_tot - neutral.e_tot)
    if xc != "HF":
        out["X"] = exchange_difference(cation) - exchange_difference(neutral)
    return out


def spin_populations(mf):
    dm = density(mf)
    return np.einsum("ij,ji->i", dm[0] - dm[1], mf.mol.intor("int1e_ovlp"))


# Host rings: removal energies, slopes and the exchange-mixing integral
sizes = (1, 2, 4, 8)
ring, shift_I, shift_eps, half_J, remainder = {}, {}, {}, {}, {}
hole_spread = 0.0
mixing_error = 0.0
for n in sizes:
    a = ionise(n, PBE)
    b = ionise(n, PBE0, start=density(a["neutral"]))
    ring[n] = (a, b)
    shift_I[n] = (b["I"] - a["I"]) * EV
    shift_eps[n] = (a["eps"] - b["eps"]) * EV
    predicted = 0.125 * (a["X"] + b["X"]) * EV
    mixing_error = max(mixing_error, abs(predicted - shift_I[n]))
    mf = a["neutral"]
    j = mf.get_j(mf.mol, np.array([a["hole"], a["hole"]]))[0]
    half_J[n] = 0.5 * np.sum(j * a["hole"]) * EV
    frozen_I = (mf.energy_tot(dm=a["frozen"]) - mf.e_tot) * EV
    remainder[n] = frozen_I + a["eps"] * EV - half_J[n]
    for result in (a, b):
        per_site = spin_populations(result["cation"]).reshape(n, -1).sum(axis=1)
        hole_spread = max(hole_spread, np.max(np.abs(per_site - 1 / n)))
assert hole_spread < 0.03
for small, large in zip(sizes[:-1], sizes[1:]):
    assert shift_I[large] > shift_I[small]
    assert half_J[large] < half_J[small]
    assert 0 < shift_eps[large] - shift_I[large] < shift_eps[small] - shift_I[small]
remainder_ratio = remainder[8] / remainder[4]
assert 0.4 < remainder_ratio < 0.6

# Localised donor in the same host
da = ionise(8, PBE, defect=True)
db = ionise(8, PBE0, defect=True, start=density(da["neutral"]))
dh = ionise(8, "HF", defect=True, start=density(da["neutral"]))
defect_shift = (db["I"] - da["I"]) * EV
defect_predicted = 0.125 * (da["X"] + db["X"]) * EV
mixing_error = max(mixing_error, abs(defect_predicted - defect_shift))
assert mixing_error < 0.02
li_spin = [spin_populations(r["neutral"])[32:].sum() for r in (da, db)]
assert min(li_spin) > 0.7
edge = [r["eps"] * EV for r in ring[8]]
host_hf = solve(build(8), "HF", density(ring[8][0]["neutral"]))
edge.append(top_orbital(host_hf, 1)[0] * EV)
level = [-r["I"] * EV for r in (da, db, dh)]
height = [lev - e for lev, e in zip(level, edge)]
assert min(height) > 0
assert abs(defect_shift) < 0.25 * shift_eps[8]
assert abs(level[2] - level[0]) < 0.25 * abs(edge[2] - edge[0])

# Fractional removal from one H2: integral of orbital energy against energies
nodes, weights = np.polynomial.legendre.leggauss(5)
fractions, weights = (nodes + 1) / 2, weights / 2
janak, midpoint = [], []
for index, xc in enumerate((PBE, PBE0)):
    start = density(ring[1][index]["neutral"])
    orbital_energies = []
    for f in fractions:
        guess = start.copy()
        guess[1] *= 1 - f
        m = solve(build(1), xc, guess, (1.0, 1.0 - f))
        orbital_energies.append(m.mo_energy[1][0] * EV)
    janak.append(-np.dot(weights, orbital_energies))
    midpoint.append(-orbital_energies[2])
    assert abs(janak[-1] - ring[1][index]["I"] * EV) < 0.05
assert abs(midpoint[1] - midpoint[0]) < 0.3 * shift_eps[1]

# Missing pair correlation, and a larger basis, for one H2
h2_hf = ionise(1, "HF")["I"] * EV
assert abs(h2_hf - ring[1][0]["I"] * EV) > abs(shift_I[1])
large_a = ionise(1, PBE, basis="cc-pvtz")
large_b = ionise(1, PBE0, basis="cc-pvtz")
large_I = (large_b["I"] - large_a["I"]) * EV
large_eps = (large_a["eps"] - large_b["eps"]) * EV
assert abs(large_I) < 0.25 * large_eps

# Average potential: direct spatial integral against the second moment
h2 = ring[1][0]["neutral"].mol
with h2.with_common_orig((0, 0, 0)):
    r2_matrix = h2.intor("int1e_r2")
moments = [np.sum(density(r["neutral"]).sum(axis=0) * r2_matrix) for r in ring[1]]
total_dm = density(ring[1][0]["neutral"]).sum(axis=0)
cosines, cosine_weights = np.polynomial.legendre.leggauss(16)
direct = 0.0
for low, high, count in ((0.0, HALF_BOND, 20), (HALF_BOND, 10.0, 44)):
    x, w = np.polynomial.legendre.leggauss(count)
    radii, radial_weights = low + (high - low) * (x + 1) / 2, w * (high - low) / 2
    for r, wr in zip(radii, radial_weights):
        electron = 0.0
        for c, wc in zip(cosines, cosine_weights):
            with h2.with_rinv_origin((r * np.sqrt(1 - c * c), 0.0, r * c)):
                electron += 0.5 * wc * np.sum(total_dm * h2.intor("int1e_rinv"))
        direct += wr * 4 * np.pi * r * r * (2 / max(r, HALF_BOND) - electron)
from_moment = 2 * np.pi / 3 * (moments[0] - 2 * HALF_BOND**2)
assert abs(direct / from_moment - 1) < 0.01
cell_volume = SPACING**3
ruler_shift = 2 * np.pi / 3 * (moments[1] - moments[0]) / cell_volume * EV
assert abs(ruler_shift) < 0.1 * shift_eps[8]


# Gate-stack consequence: round parameters, roughly HfO2 on silicon
def madelung(eta):
    axis = np.arange(-5, 6)
    n2 = sum(g**2 for g in np.meshgrid(axis, axis, axis)).ravel()
    n2 = n2[n2 > 0].astype(float)
    distance, g2 = np.sqrt(n2), 4 * np.pi**2 * n2
    return -(np.sum(erfc(eta * distance) / distance)
             + np.sum(4 * np.pi / g2 * np.exp(-g2 / (4 * eta**2)))
             - 2 * eta / np.sqrt(np.pi) - np.pi / eta**2)


assert abs(madelung(1.6) - madelung(2.2)) < 1e-6
depth, cell_edge = 1.0, 1.0                       # nm
trap_semilocal, edge_drop, offset = 3.0, 1.0, 3.0  # eV
si_gap, oxide_gap, relaxation, scatter = 1.12, 5.8, 0.8, 0.2  # eV
k_oxide, k_si, mass_oxide, mass_si = 20.0, 11.7, 0.2, 0.92
breakdown = 4.0                                   # MV/cm
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm
kinetic = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # eV nm^2
trap_right = trap_semilocal + edge_drop
gap_right = offset + si_gap - trap_right
gap_wrong = offset + si_gap - trap_semilocal
field_right, field_wrong = 10 * gap_right / depth, 10 * gap_wrong / depth
image_cell = madelung(2.0) * coulomb / (2 * k_oxide * cell_edge)
image_interface = (coulomb * (k_oxide - k_si)
                   / (4 * k_oxide * (k_oxide + k_si) * depth))
field_si = k_oxide / k_si * field_right / 10      # V/nm
surface_energy = (kinetic / mass_si * field_si**2) ** (1 / 3)
barrier = oxide_gap - trap_right
attenuation = np.exp(-2 * depth * np.sqrt(barrier * mass_oxide / kinetic))
kT = [const.k * t / const.e for t in (300, 400)]
lattice_factor = np.exp(-relaxation / 4 / kT[0])
assert field_right < breakdown < field_wrong
assert 10 * (gap_wrong - scatter - image_cell) / depth > breakdown

print(f"Ring spacing {SPACING:.1f} bohr; H2 bond {2*HALF_BOND:.1f} bohr; basis 6-31G")
print("N | I PBE, I PBE0, -eps PBE, -eps PBE0 (eV)")
for n in sizes:
    a, b = ring[n]
    print(f"{n} | {a['I']*EV:.2f}, {b['I']*EV:.2f}, {-a['eps']*EV:.2f}, {-b['eps']*EV:.2f}")
print("N | PBE0-PBE shift of I, of -eps; J/2, remainder R (eV)")
for n in sizes:
    print(f"{n} | {shift_I[n]:.3f}, {shift_eps[n]:.3f}; {half_J[n]:.3f}, {remainder[n]:.3f}")
print(f"Remainder ratio R(8)/R(4): {remainder_ratio:.3f}")
print(f"Largest deviation of hole share from 1/N: {hole_spread:.4f}")
print(f"X of H2, PBE and PBE0 densities: {ring[1][0]['X']*EV:.3f}, {ring[1][1]['X']*EV:.3f} eV")
print(f"X of 8-ring, same densities: {ring[8][0]['X']*EV:.3f}, {ring[8][1]['X']*EV:.3f} eV")
print(f"X of Li defect, same densities: {da['X']*EV:.3f}, {db['X']*EV:.3f} eV")
print(f"Largest error of exchange-mixing integral: {mixing_error:.4f} eV")
print(f"H2 integral of -eps(f), PBE and PBE0: {janak[0]:.3f}, {janak[1]:.3f} eV")
print(f"H2 -eps at half removal, PBE and PBE0: {midpoint[0]:.3f}, {midpoint[1]:.3f} eV")
print(f"H2 removal energy in Hartree-Fock: {h2_hf:.3f} eV")
print(f"H2 cc-pVTZ shifts of I and -eps: {large_I:.3f}, {large_eps:.3f} eV")
print(f"Li spin population, PBE and PBE0: {li_spin[0]:.3f}, {li_spin[1]:.3f}")
print("Functional | defect from vacuum, host edge, defect above edge (eV)")
for name, lev, e, h in zip(("PBE", "PBE0", "HF"), level, edge, height):
    print(f"{name} | {lev:.3f}, {e:.3f}, {h:.3f}")
print(f"PBE to PBE0 change of defect level from vacuum: {level[1]-level[0]:.3f} eV")
print(f"PBE to PBE0 change of defect level above edge: {height[1]-height[0]:.3f} eV")
print(f"H2 <r^2>, PBE and PBE0: {moments[0]:.4f}, {moments[1]:.4f} bohr^2")
print(f"Potential integral, direct and moment: {direct:.4f}, {from_moment:.4f} hartree bohr^3")
print(f"Cell volume {cell_volume:.1f} bohr^3; average-potential shift {ruler_shift:.4f} V")
print(f"Trap depth {depth:.1f} nm; supercell edge {cell_edge:.1f} nm")
print(f"Semilocal trap height {trap_semilocal:.1f} eV; valence-edge drop {edge_drop:.1f} eV")
print(f"Valence offset {offset:.1f} eV; Si gap {si_gap:.2f} eV; oxide gap {oxide_gap:.1f} eV")
print(f"Permittivities oxide {k_oxide:.1f}, Si {k_si:.1f}; masses {mass_oxide:.2f}, {mass_si:.2f} m_e")
print(f"Trap above hybrid edge, potential alignment: {trap_right:.2f} eV")
print(f"Trap below Si conduction edge, potential / edge alignment: {gap_right:.2f} / {gap_wrong:.2f} eV")
print(f"Field to reach that edge, same order: {field_right:.1f} / {field_wrong:.1f} MV/cm")
print(f"Rough breakdown field: {breakdown:.1f} MV/cm")
print(f"Madelung constant {madelung(2.0):.4f}; supercell image energy {image_cell:.3f} eV")
print(f"Assumed functional scatter {scatter:.1f} eV, as field {10*scatter/depth:.1f} MV/cm")
print(f"Interface image energy {image_interface:.4f} eV; Si surface-field energy {surface_energy:.3f} eV")
print(f"Thermal energy at 300 K and 400 K: {kT[0]:.4f}, {kT[1]:.4f} eV")
print(f"Tunnel barrier {barrier:.2f} eV; attenuation {attenuation:.2e}")
print(f"Relaxation energy {relaxation:.1f} eV; barrier {relaxation/4:.2f} eV; 300 K factor {lattice_factor:.2e}")
print("done: every assertion held")
```

Output:

```
Ring spacing 4.5 bohr; H2 bond 1.4 bohr; basis 6-31G
N | I PBE, I PBE0, -eps PBE, -eps PBE0 (eV)
1 | 16.34, 16.38, 10.37, 12.04
2 | 14.46, 14.86, 9.79, 11.43
4 | 12.85, 13.53, 9.24, 10.85
8 | 11.53, 12.52, 9.11, 10.72
N | PBE0-PBE shift of I, of -eps; J/2, remainder R (eV)
1 | 0.037, 1.669; 8.913, -2.257
2 | 0.402, 1.642; 6.042, -0.944
4 | 0.679, 1.616; 4.327, -0.468
8 | 0.988, 1.610; 2.790, -0.231
Remainder ratio R(8)/R(4): 0.493
Largest deviation of hole share from 1/N: 0.0000
X of H2, PBE and PBE0 densities: 0.147, 0.147 eV
X of 8-ring, same densities: 3.977, 3.929 eV
X of Li defect, same densities: 0.060, 0.044 eV
Largest error of exchange-mixing integral: 0.0001 eV
H2 integral of -eps(f), PBE and PBE0: 16.367, 16.400 eV
H2 -eps at half removal, PBE and PBE0: 16.668, 16.618 eV
H2 removal energy in Hartree-Fock: 15.510 eV
H2 cc-pVTZ shifts of I and -eps: 0.018, 1.628 eV
Li spin population, PBE and PBE0: 1.013, 1.016
Functional | defect from vacuum, host edge, defect above edge (eV)
PBE | -4.823, -9.108, 4.285
PBE0 | -4.836, -10.718, 5.882
HF | -4.379, -14.660, 10.281
PBE to PBE0 change of defect level from vacuum: -0.013 eV
PBE to PBE0 change of defect level above edge: 1.597 eV
H2 <r^2>, PBE and PBE0: 5.1449, 5.1595 bohr^2
Potential integral, direct and moment: 8.7229, 8.7229 hartree bohr^3
Cell volume 91.1 bohr^3; average-potential shift 0.0091 V
Trap depth 1.0 nm; supercell edge 1.0 nm
Semilocal trap height 3.0 eV; valence-edge drop 1.0 eV
Valence offset 3.0 eV; Si gap 1.12 eV; oxide gap 5.8 eV
Permittivities oxide 20.0, Si 11.7; masses 0.20, 0.92 m_e
Trap above hybrid edge, potential alignment: 4.00 eV
Trap below Si conduction edge, potential / edge alignment: 0.12 / 1.12 eV
Field to reach that edge, same order: 1.2 / 11.2 MV/cm
Rough breakdown field: 4.0 MV/cm
Madelung constant 2.8373; supercell image energy 0.102 eV
Assumed functional scatter 0.2 eV, as field 2.0 MV/cm
Interface image energy 0.0047 eV; Si surface-field energy 0.120 eV
Thermal energy at 300 K and 400 K: 0.0259, 0.0345 eV
Tunnel barrier 1.80 eV; attenuation 2.14e-03
Relaxation energy 0.8 eV; barrier 0.20 eV; 300 K factor 4.37e-04
done: every assertion held
```
